**Frequency-dependent conductivity of critical hopping networks**

The program tests D(ω) = (1/N)[Σ WΔx² − vᵀ(Λ+iω)⁻¹v], where W is the bond hopping rate, Δx the bond displacement along the field, v the local drift, Λ the hopping Laplacian and N the number of sites. It asserts that this formula, and its rescaled form for a gated film, agree with direct time integration of the driven master equation on a small comb. On critical clusters it asserts that the bond-by-bond loss reproduces Re D, that random walks agree with the network solution within 6%, and that removing dead ends leaves the dc value unchanged but lowers the ac loss. Cutting 9 bottleneck bonds removes the dc current, while Re D at ω = 10⁻²W falls by 1.3%. Four estimates of the exponent u in D ∝ (iω)^u lie between 0.27 and 0.32. For a model patchy oxide film in a field that is uniform along the film, six samples of 100 × 100 sites give a sheet conductance of 0.021 µS at dc and 0.099 µS at 100 MHz. The dc value, and with it the ratio, depends strongly on sample size. The rise doesn't apply to the drain current of a long gated channel driven from its contacts, which falls with frequency. The program also estimates the effects of gap capacitance, leakage, degeneracy and charging for that film.

## Check in Python

```python
"""Result under test: for carriers hopping on a network of equal-energy sites,
  D(omega) = (1/N) [ sum_bonds W dx^2 - v^T (Lap + i omega)^-1 v ],
with Re D never falling as omega rises, and D ~ (i omega)^u on a critical cluster,
u = theta/(2+theta), where the dc diffusivity falls with size as L^-theta.
Symbols: W bond hopping rate (unit W0), dx bond displacement along the field
(unit a), Lap hopping Laplacian, v_i = sum_j W_ij (x_j-x_i), N carriers' sites.
D is in units W0 a^2 and omega in units W0 unless a unit is printed.
Dead-end bonds are those that carry no dc current; islands are all clusters
other than the largest. Lattices are square tori with open-bond probability p.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import splu
from scipy.linalg import expm
from scipy import constants as const

rng = np.random.default_rng(7)


def bonds(samples, size):
    site = np.arange(samples * size**2).reshape(samples, size, size)
    right, up = np.roll(site, -1, axis=2), np.roll(site, -1, axis=1)
    n = site.size
    return (np.tile(site.ravel(), 2), np.r_[right.ravel(), up.ravel()],
            np.r_[np.ones(n), np.zeros(n)])


def components(n, i, j):
    graph = sp.csr_matrix((np.ones(len(i)), (i, j)), shape=(n, n))
    return connected_components(graph, directed=False)[1]


def largest_clusters(samples, n, i, j):
    """Site mask of the largest cluster in each sample."""
    label = components(n, i, j)
    mass = np.bincount(label)[label].reshape(samples, -1)
    chosen = label.reshape(samples, -1)[np.arange(samples), mass.argmax(axis=1)]
    return label == np.repeat(chosen, n // samples)


def forces(n, i, j, dx, w, omega):
    """Driving force on each bond, per unit field, at frequency omega."""
    m = len(i)
    e = np.arange(m)
    inc = sp.csr_matrix((np.r_[np.ones(m), -np.ones(m)],
                         (np.r_[e, e], np.r_[i, j])), shape=(m, n))
    if omega == 0:  # fix the free constant of each cluster at one site
        diagonal = np.zeros(n)
        diagonal[np.unique(components(n, i, j), return_index=True)[1]] = 1.0
    else:
        diagonal = np.full(n, 1j * omega)
    matrix = (inc.T @ sp.diags(w) @ inc + sp.diags(diagonal)).tocsc()
    rhs = (inc.T @ (w * dx)).astype(matrix.dtype)
    lu = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    return dx - inc @ lu.solve(rhs)


# ---- Combs: same graph, teeth across the field or bent along it
spine, teeth, tooth_len = 80, 16, 4
n_comb = spine + teeth * tooth_len
ci, cj, straight, bent = [], [], [], []
for c in range(spine):
    ci.append(c); cj.append((c + 1) % spine); straight.append(1.); bent.append(1.)
for t in range(teeth):
    for k in range(tooth_len):
        s = spine + tooth_len * t + k
        ci.append(5 * t if k == 0 else s - 1); cj.append(s)
        straight.append(0.); bent.append(0. if k == 0 else 1.)
ci, cj, straight, bent = map(np.array, (ci, cj, straight, bent))
one = np.ones(len(ci))


def comb_D(dx, omega):
    return np.sum(dx * forces(n_comb, ci, cj, dx, one, omega)) / n_comb


def driven_D(dx, omega, r, field=1e-3, steps=256, periods=9):
    """Integrate the full driven master equation; r is the gate feedback."""
    inc = np.zeros((len(ci), n_comb))
    inc[np.arange(len(ci)), ci] = 1
    inc[np.arange(len(ci)), cj] = -1

    def flux(p, t):
        bias = field * dx * np.cos(omega * t) + r * n_comb * (inc @ p)
        return p[ci] * np.exp(bias / 2) - p[cj] * np.exp(-bias / 2)

    def rate(p, t):
        return -inc.T @ flux(p, t)

    p = np.full(n_comb, 1 / n_comb)
    dt = 2 * np.pi / omega / steps
    total = 0j
    for q in range(steps * periods):
        t = q * dt
        if q >= steps * (periods - 1):
            total += dx @ flux(p, t) * np.exp(-1j * omega * t)
        k1 = rate(p, t)
        k2 = rate(p + dt * k1 / 2, t + dt / 2)
        k3 = rate(p + dt * k2 / 2, t + dt / 2)
        k4 = rate(p + dt * k3, t + dt)
        p = p + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return 2 * total / (steps * field)


w_test, r_test = 0.5, 2.0
free_drive, gate_drive = driven_D(bent, w_test, 0), driven_D(bent, w_test, r_test)
free_formula = comb_D(bent, w_test)
gate_formula = comb_D(bent, w_test / (1 + r_test))
assert abs(free_drive - free_formula) < 1e-4
assert abs(gate_drive - gate_formula) < 1e-4
assert abs(free_formula - gate_formula) > 1e-3
comb_dc = comb_D(straight, 0)
assert abs(comb_D(straight, w_test) - comb_dc) < 1e-10
assert abs(comb_D(bent, 0) - comb_dc) < 1e-10
assert free_formula.real > comb_dc + 0.01
lap = np.zeros((n_comb, n_comb))
for a_, b_ in zip(ci, cj):
    lap[a_, a_] += 1; lap[b_, b_] += 1
    lap[a_, b_] -= 1; lap[b_, a_] -= 1
xc = np.r_[np.arange(spine), np.repeat(5 * np.arange(teeth), tooth_len)]
shift = (xc[:, None] - xc[None, :] + spine // 2) % spine - spine // 2
apparent = []
for t in (1.0, 20.0):
    msd_start = np.sum(expm(-lap * t) * shift**2, axis=0)
    assert abs(msd_start.mean() / (2 * t) - comb_dc) < 1e-6
    apparent.append(msd_start[:spine].mean() / (2 * t))
assert apparent[0] > 1.1 * apparent[1]
print(f"Comb D dc, both shapes: {comb_dc:.4f} W0 a^2")
print(f"Comb straight teeth, omega=0.5 W0: {comb_D(straight, w_test).real:.4f} W0 a^2")
print(f"Comb bent teeth, omega=0.5 W0: {free_formula:.4f} W0 a^2")
print(f"  same from driven master equation: {free_drive:.4f} W0 a^2")
print(f"Bent comb with gate r=2, driven: {gate_drive:.4f}; "
      f"rescaled formula: {gate_formula:.4f} W0 a^2")
print(f"Straight comb, start on spine, M/2t at t=1,20 /W0: "
      f"{apparent[0]:.4f}, {apparent[1]:.4f} W0 a^2")

# ---- Size scaling of the dc diffusivity at p = 1/2
sizes, counts, dc_sizes = [16, 32, 64], [600, 250, 80], []
for size, count in zip(sizes, counts):
    i, j, dx = bonds(count, size)
    keep = rng.random(len(i)) < 0.5
    i, j, dx = i[keep], j[keep], dx[keep]
    n = count * size**2
    mask = largest_clusters(count, n, i, j)
    k = mask[i]
    f = forces(n, i[k], j[k], dx[k], np.ones(k.sum()), 0)
    dc_sizes.append(np.sum(dx[k] * f) / mask.sum())
    print(f"Critical cluster L={size} a, {count} samples: D dc = {dc_sizes[-1]:.4f} W0 a^2")
theta = -np.polyfit(np.log(sizes), np.log(dc_sizes), 1, w=np.sqrt(counts))[0]
u_dc = theta / (2 + theta)

# ---- Critical samples whose largest cluster conducts around the torus
L, S = 100, 6
n1 = L * L
i1, j1, dx1 = bonds(1, L)
accepted = []
while len(accepted) < S:
    trial = rng.random(2 * n1) < 0.5
    ti, tj, tx = i1[trial], j1[trial], dx1[trial]
    k = largest_clusters(1, n1, ti, tj)[ti]
    f = forces(n1, ti[k], tj[k], tx[k], np.ones(k.sum()), 0)
    if np.sum(tx[k] * f) > 1e-3:
        accepted.append(trial.reshape(2, 1, n1))
is_open = np.concatenate(accepted, axis=1).ravel()
all_i, all_j, all_dx = bonds(S, L)
I, J, X = all_i[is_open], all_j[is_open], all_dx[is_open]
n = S * n1
unit = np.ones(len(I))
sample = I // n1
big = largest_clusters(S, n, I, J)
n_big = big.sum()
on = big[I]
# unequal random weights remove accidental balance of bridge bonds
f = forces(n, I, J, X, 1 + rng.random(len(I)), 0)
live = on & (np.abs(f) > 1e-7)
dead = on & ~live
f_dc = forces(n, I, J, X, unit, 0)
assert np.max(np.abs(f_dc[dead])) < 1e-5
dc_sum = np.sum(f_dc[on]**2)
print(f"Samples: {S} of {L} x {L} sites; dead-end share of cluster bonds: "
      f"{dead.sum() / on.sum():.3f}")
print(f"Cluster D dc (conducting samples): {dc_sum / n_big:.4f} W0 a^2; "
      f"D infinite frequency: {X[on].sum() / n_big:.4f} W0 a^2")


def sub_D(mask, omega):
    return np.sum(X[mask] * forces(n, I[mask], J[mask], X[mask],
                                   unit[mask], omega)) / n_big


assert np.isclose(sub_D(live, 0), dc_sum / n_big, rtol=1e-5)
freqs = [1e-4, 1e-3, 1e-2]
cluster_D, backbone_D = [], []
for omega in freqs:
    f = forces(n, I, J, X, unit, omega)
    loss = np.abs(f)**2
    D = np.sum((X * f)[on]) / n_big
    assert np.isclose(D.real, loss[on].sum() / n_big, rtol=1e-7)
    share = loss[dead].sum() / (loss[on].sum() - dc_sum)
    assert 0.05 < share < 0.98
    alone = sub_D(live, omega).real
    assert alone < D.real
    cluster_D.append(D); backbone_D.append(alone)
    print(f"omega={omega:.0e} W0: D={D:.4f}, backbone alone {alone:.4f} W0 a^2, "
          f"dead-end share of rise {share:.3f}")
film_ratio = [np.sum(f_dc**2) / loss.sum()]
assert dc_sum / n_big < cluster_D[0].real < cluster_D[1].real < cluster_D[2].real
assert backbone_D[-1] > 1.5 * dc_sum / n_big
u_ac = np.log(cluster_D[2].real / cluster_D[0].real) / np.log(freqs[2] / freqs[0])
u_phase = np.angle(cluster_D[1]) / (np.pi / 2)

# ---- Cut the bonds of largest dc current until no dc current is left
cut = np.zeros(len(I), bool)
for pool in (live, on):
    while True:
        b = np.flatnonzero(pool & ~cut)
        f = forces(n, I[b], J[b], X[b], unit[b], 0)
        current = np.bincount(sample[b], X[b] * f, minlength=S)
        active = np.flatnonzero(current > 1e-5)
        if len(active) == 0:
            break
        for s in active:
            c = np.flatnonzero(sample[b] == s)
            cut[b[c[np.argmax(np.abs(f[c]))]]] = True
changes = [sub_D(on & ~cut, om).real / D.real - 1
           for om, D in zip(freqs, cluster_D)]
assert abs(sub_D(on & ~cut, 0)) < 1e-8
assert abs(changes[-1]) < 0.1
print(f"Bottleneck bonds cut: {cut.sum()} of {on.sum()}; dc current then zero")
print("  change of Re D at omega=1e-4,1e-3,1e-2 W0: "
      + ", ".join(f"{100 * c:.2f}" for c in changes) + " %")

# ---- Random walks on the same clusters: pick one of 4 directions each step
right_open, up_open = is_open[:n], is_open[n:]
right, up, here = all_j[:n], all_j[n:], np.arange(n)
dest = np.tile(here[:, None], (1, 4))
move = np.zeros((n, 4))
dest[right_open, 0] = right[right_open]; move[right_open, 0] = 1
dest[up_open, 1] = up[up_open]
dest[right[right_open], 2] = here[right_open]; move[right[right_open], 2] = -1
dest[up[up_open], 3] = here[up_open]
dest, move = dest.ravel(), move.ravel()
walkers, steps = 12000, 8192
pos = rng.choice(np.flatnonzero(big), walkers)
x = np.zeros(walkers)
msd = np.zeros(steps + 1)
for block in range(steps // 256):
    turns = rng.integers(0, 4, (256, walkers), dtype=np.uint8)
    for q in range(256):
        k = 4 * pos + turns[q]
        x += move[k]
        pos = dest[k]
        msd[block * 256 + q + 1] = x @ x / walkers
for s in (1e-2, 1e-1):
    s_step = s / 4  # four attempted directions, each at rate W0
    z = 1 / (1 + s_step)
    walk_D = 4 * s_step / 2 * (1 - z) * np.sum(msd * z**np.arange(steps + 1))
    exact_D = sub_D(on, -1j * s).real
    assert abs(walk_D / exact_D - 1) < 0.06  # sampling error is about 2 percent
    print(f"Laplace rate s={s:.2f} W0: D walks {walk_D:.4f}, network {exact_D:.4f} W0 a^2")
marks = 2**np.arange(7, 14)
slope = np.polyfit(np.log(marks), np.log(msd[marks]), 1)[0]
u_walk = 1 - slope
print(f"Walk M after 128 and 8192 steps: {msd[128]:.2f}, {msd[8192]:.2f} a^2; "
      f"slope {slope:.3f}, d_w {2 / slope:.2f}")
print(f"theta from dc sizes: {theta:.3f}; u from dc sizes: {u_dc:.3f}")
print(f"u from walks {u_walk:.3f}, ac slope {u_ac:.3f}, ac phase {u_phase:.3f}")
for u in (u_walk, u_ac, u_phase):  # finite sizes and few samples limit agreement
    assert abs(u - u_dc) < 0.07 and u > 0.15

# ---- Above threshold the rise from dc to omega=1e-2 W0 weakens as bonds are added
for p in (0.6, 0.8):
    i, j, dx = bonds(4, 64)
    k = rng.random(len(i)) < p
    args = (4 * 64**2, i[k], j[k], dx[k], np.ones(k.sum()))
    film_ratio.append(np.sum(forces(*args, 0)**2)
                      / np.sum(np.abs(forces(*args, 1e-2))**2))
assert film_ratio[0] < film_ratio[1] < film_ratio[2]
print("Whole film, dc / (omega=1e-2 W0) conductivity at p=0.5,0.6,0.8: "
      + ", ".join(f"{q:.3f}" for q in film_ratio))

# ---- Worked example: patchy oxide transistor film, rough typical values
e, kB, hbar, eps0 = const.e, const.k, const.hbar, const.epsilon_0
T, mobility, density = 300.0, 10e-4, 1e16
patch, thick, gap, oxide, kappa = 50e-9, 5e-9, 5e-9, 10e-9, 8.0
barrier, mass = 0.5 * e, 0.34 * const.m_e
kT = kB * T
W0 = mobility * kT / (e * patch**2)
C_gate = kappa * eps0 / oxide
r = e**2 * density / (C_gate * kT)
G = e * density * mobility
C_gap = kappa * eps0 * thick * patch / gap
tunnel = np.exp(-2 * gap * np.sqrt(2 * mass * barrier) / hbar)
thermal = np.exp(-barrier / kT)
print(f"Film: T={T:.0f} K, mobility {mobility * 1e4:.0f} cm2/Vs, "
      f"density {density * 1e-4:.1e} cm^-2, patch {patch * 1e9:.0f} nm")
print(f"  thickness {thick * 1e9:.0f} nm, gap {gap * 1e9:.0f} nm, "
      f"gate oxide {oxide * 1e9:.0f} nm, permittivity {kappa:.0f}")
print(f"  barrier {barrier / e:.1f} eV, mass {mass / const.m_e:.2f} m_e")
print(f"W0 = {W0:.3e} 1/s; gate C = {C_gate * 100:.3f} uF/cm2; r = {r:.2f}; "
      f"(1+r)W0 = {(1 + r) * W0:.3e} 1/s")
print(f"Sheet conductance, unbroken film: {G * 1e6:.3f} uS; "
      f"patchy film dc: {G * 1e6 * np.sum(f_dc**2) / n:.4f} uS")
two = all_i // n1 < 2
film_sigma = []
for MHz in (0, 1, 10, 100):
    omega = 2 * np.pi * MHz * 1e6
    y = omega / ((1 + r) * W0)
    f = f_dc if MHz == 0 else forces(n, I, J, X, unit, y)
    loss = np.abs(f)**2
    if MHz > 0:
        sigma = G * loss.sum() / n
        film_sigma.append(sigma)
        parts = [loss[m].sum() / loss.sum() for m in (live, dead, ~on)]
        print(f"{MHz} MHz (omega/(1+r)W0={y:.2e}): {sigma * 1e6:.4f} uS; backbone, "
              f"dead ends, islands: " + ", ".join(f"{q:.3f}" for q in parts))
    if MHz != 10:  # let broken bonds leak and pass displacement current
        w = np.where(is_open[two], 1.0, tunnel + thermal + 1j * omega * C_gap / G)
        w = w.real if MHz == 0 else w
        g = forces(2 * n1, all_i[two], all_j[two], all_dx[two], w, y)
        with_gap = np.sum(w * all_dx[two] * g).real
        change = with_gap / loss[sample < 2].sum() - 1
        print(f"  gap leakage and capacitance change Re sigma at {MHz} MHz by "
              f"{100 * change:.2f} % (2 samples)")
assert np.all(np.diff(film_sigma) > 0)
print(f"Whole-film slope, 1 to 100 MHz: "
      f"{np.log(film_sigma[2] / film_sigma[0]) / np.log(100):.3f}")
filling = density / (mass * kT / (np.pi * hbar**2))
print(f"Gap capacitance {C_gap * 1e18:.2f} aF; tunnel factor {tunnel:.1e}; "
      f"thermal factor {thermal:.1e}")
print(f"Degeneracy factor on diffusion: {filling / (1 - np.exp(-filling)):.3f}")
print(f"Carriers per patch {density * patch**2:.1f}; charging energy e^2/C over kT: "
      f"{e**2 / (C_gate * patch**2) / kT:.3f}")
print(f"Lowest patch level spacing over kT: "
      f"{3 * (np.pi * hbar / patch)**2 / (2 * mass) / kT:.3f}")
print(f"omega times momentum relaxation time at 100 MHz: "
      f"{2 * np.pi * 1e8 * mobility * mass / e:.1e}")
print(f"Field dropping kT/e over one patch: {kT / (e * patch) * 1e-8:.5f} MV/cm")
print("success")
```

It prints:

```
Comb D dc, both shapes: 0.5556 W0 a^2
Comb straight teeth, omega=0.5 W0: 0.5556 W0 a^2
Comb bent teeth, omega=0.5 W0: 0.7372+0.1198j W0 a^2
  same from driven master equation: 0.7372+0.1198j W0 a^2
Bent comb with gate r=2, driven: 0.6381+0.1093j; rescaled formula: 0.6381+0.1093j W0 a^2
Straight comb, start on spine, M/2t at t=1,20 /W0: 0.9351, 0.6643 W0 a^2
Critical cluster L=16 a, 600 samples: D dc = 0.0477 W0 a^2
Critical cluster L=32 a, 250 samples: D dc = 0.0264 W0 a^2
Critical cluster L=64 a, 80 samples: D dc = 0.0118 W0 a^2
Samples: 6 of 100 x 100 sites; dead-end share of cluster bonds: 0.640
Cluster D dc (conducting samples): 0.0203 W0 a^2; D infinite frequency: 0.5636 W0 a^2
omega=1e-04 W0: D=0.0290+0.0103j, backbone alone 0.0215 W0 a^2, dead-end share of rise 0.310
omega=1e-03 W0: D=0.0505+0.0236j, backbone alone 0.0304 W0 a^2, dead-end share of rise 0.336
omega=1e-02 W0: D=0.0986+0.0492j, backbone alone 0.0506 W0 a^2, dead-end share of rise 0.428
Bottleneck bonds cut: 9 of 42416; dc current then zero
  change of Re D at omega=1e-4,1e-3,1e-2 W0: -27.82, -6.30, -1.29 %
Laplace rate s=0.01 W0: D walks 0.1125, network 0.1103 W0 a^2
Laplace rate s=0.10 W0: D walks 0.2153, network 0.2151 W0 a^2
Walk M after 128 and 8192 steps: 11.14, 209.08 a^2; slope 0.708, d_w 2.83
theta from dc sizes: 0.954; u from dc sizes: 0.323
u from walks 0.292, ac slope 0.266, ac phase 0.278
Whole film, dc / (omega=1e-2 W0) conductivity at p=0.5,0.6,0.8: 0.178, 0.873, 0.998
Film: T=300 K, mobility 10 cm2/Vs, density 1.0e+12 cm^-2, patch 50 nm
  thickness 5 nm, gap 5 nm, gate oxide 10 nm, permittivity 8
  barrier 0.5 eV, mass 0.34 m_e
W0 = 1.034e+10 1/s; gate C = 0.708 uF/cm2; r = 8.75; (1+r)W0 = 1.008e+11 1/s
Sheet conductance, unbroken film: 1.602 uS; patchy film dc: 0.0205 uS
  gap leakage and capacitance change Re sigma at 0 MHz by 0.00 % (2 samples)
1 MHz (omega/(1+r)W0=6.23e-05): 0.0270 uS; backbone, dead ends, islands: 0.916, 0.067, 0.017
  gap leakage and capacitance change Re sigma at 1 MHz by 3.24 % (2 samples)
10 MHz (omega/(1+r)W0=6.23e-04): 0.0478 uS; backbone, dead ends, islands: 0.770, 0.167, 0.062
100 MHz (omega/(1+r)W0=6.23e-03): 0.0986 uS; backbone, dead ends, islands: 0.606, 0.271, 0.124
  gap leakage and capacitance change Re sigma at 100 MHz by 8.49 % (2 samples)
Whole-film slope, 1 to 100 MHz: 0.281
Gap capacitance 3.54 aF; tunnel factor 6.7e-10; thermal factor 4.0e-09
Degeneracy factor on diffusion: 1.142
Carriers per patch 25.0; charging energy e^2/C over kT: 0.350
Lowest patch level spacing over kT: 0.051
omega times momentum relaxation time at 100 MHz: 1.2e-06
Field dropping kT/e over one patch: 0.00517 MV/cm
success
```
